# Counting Released By-product Molecules from a Pressure Pulse

**Q:** During a deposition cycle you record the partial pressure of a by-product, such as methane. It rises and falls. Surely the taller pulse released more molecules. Why not simply read its height?

**A:** Because the pump removes gas while the surface is still releasing it. To see what the height contains, we need a balance for the molecules in the chamber.

Let the chamber have volume $V$ and uniform temperature $T$. Let $N_g(t)$ be the number of by-product molecules in the gas, and $R(t)$ the net number released by the surfaces per second. I assume that the gas is well mixed, that it is ideal, and that the by-product leaves the gas only through the pump. The pump removes a constant volume $S$ per second, measured at chamber pressure and temperature.

In a time $dt$ the pump takes the volume $S\,dt$. Since the gas is well mixed, this volume holds the fraction $S\,dt/V$ of the molecules. Therefore

$$\frac{dN_g}{dt}=R-\frac{S}{V}N_g .$$

The ideal-gas law gives $N_g=pV/(k_BT)$, where $p$ is the by-product partial pressure with its background subtracted. Substituting this and multiplying by $k_BT$ gives

$$V\frac{dp}{dt}=k_BT\,R-S\,p. \tag{1}$$

At the top of a smooth pulse $dp/dt=0$, so $p=k_BT\,R/S$ there. The height reports the release rate at one moment, not the number released.

**Q:** Then the number seems out of reach. You don't know $R(t)$, and you see only $p(t)$.

**A:** We need only the integral of $R$. Solve (1) for $k_BT\,R$ and integrate from $t_0$ to $t_1$:

$$k_BT\int_{t_0}^{t_1}R\,dt=V\int_{t_0}^{t_1}\frac{dp}{dt}\,dt+S\int_{t_0}^{t_1}p\,dt .$$

The constants $V$, $S$ and $k_BT$ have come outside the integrals. The left integral is the number released, $N$, and the first integral on the right is a difference of end values. Hence

$$N=\frac{1}{k_BT}\left[S\int_{t_0}^{t_1}p\,dt+V\big(p(t_1)-p(t_0)\big)\right]. \tag{2}$$

The first term counts molecules pumped away, and the second counts the change in the number still in the chamber. If the pressure returns to its starting value, the second term vanishes. With a zero baseline,

$$N=\frac{S}{k_BT}\int p\,dt. \tag{3}$$

No assumption about the shape of $R(t)$ was used. The volume has dropped out, but $S$ and $T$ must be known to turn the area into a number.

**Q:** I distrust the disappearance of $V$. In a larger chamber the same molecules give a lower pressure.

**A:** They also stay longer. After a time $t$, a molecule in a well-mixed chamber is still there with probability $e^{-t/\tau}$, where

$$\tau=\frac VS ,$$

because its chance of removal per unit time is $S/V$. Its mean stay is $\int_0^\infty e^{-t/\tau}dt=\tau$. The integral $\int N_g\,dt$ adds up the stays of all the molecules, so on average it equals $N\tau$. Converting to pressure,

$$\int p\,dt=\frac{k_BT}{V}\,N\tau=\frac{k_BT\,N}{S}.$$

A larger $V$ lowers the pressure per molecule and lengthens the stay by the same factor.

This picture can be simulated without equation (1). In one test, 20,000 particles were released at random times within 1 s. Every 5 ms the particles present were counted and placed at random in the volume, and those in the part swept by the pump were then removed. A particle survives $V/(S\,\Delta t)$ counts on average, where $\Delta t$ is the time step, so its expected stay is $V/S=\tau$ with no error from the finite step. The simulated mean was $0.988\,\tau$. Individual stays scatter by about $\tau$, so the mean of 20,000 has a standard deviation of about $\tau/\sqrt{20000}=0.007\,\tau$. The result lies 1.7 standard deviations below $\tau$, which is acceptable as counting noise.

**Q:** Very well, the area counts molecules. But perhaps the height does too, once calibrated. Show me that it carries something else.

**A:** Take a release at the constant rate $R=N/d$ for a duration $d$, starting from $p=0$. Divide (1) by $V$ and multiply by $e^{t/\tau}$. The two terms containing $p$ then combine into one derivative:

$$\frac{d}{dt}\left(p\,e^{t/\tau}\right)=\frac{k_BT}{V}R(t)\,e^{t/\tau}.$$

Integrating from 0 to $t$ and multiplying by $e^{-t/\tau}$,

$$p(t)=\frac{k_BT}{V}\int_0^tR(s)\,e^{-(t-s)/\tau}\,ds. \tag{4}$$

For constant $R=N/d$ and $t\le d$, the integral of the exponential is $\tau(1-e^{-t/\tau})$. Thus

$$p(t)=\frac{k_BT\,N}{V}\,\frac{\tau}{d}\left(1-e^{-t/\tau}\right).$$

This rises until $t=d$. Afterwards $R=0$ and the pressure decays as $e^{-(t-d)/\tau}$. The peak is therefore at $t=d$:

$$p_{\rm peak}=\frac{k_BT\,N}{V}\,\frac{1-e^{-x}}{x},\qquad x=\frac d\tau. \tag{5}$$

One measured height cannot determine both $N$ and $d$. In general, a calibration of height against $N$ holds only for the duration at which it was made, with $V$, $S$, $T$ and the release shape also held fixed.

The area of the same pulse shows the contrast. Write $p_s=k_BT\,N/(S\,d)$, which equals the prefactor $k_BT\,N\tau/(Vd)$. The rising part has area $p_s[d-\tau(1-e^{-x})]$. The decaying part has area $\tau p_{\rm peak}=p_s\tau(1-e^{-x})$. In the sum the exponentials cancel, leaving $p_s d=k_BT\,N/S$, in agreement with (3).

**Q:** Is there no regime in which the height alone is good enough?

**A:** There is one. For $x\ll1$, expand $e^{-x}=1-x+x^2/2-\dots$, so that

$$\frac{1-e^{-x}}{x}\simeq1-\frac x2,\qquad p_{\rm peak}\simeq\frac{k_BT\,N}{V}\left(1-\frac{d}{2\tau}\right).$$

If the release is much shorter than the residence time, nearly all the molecules are present together and the height counts them. This count needs $V$ instead of $S$.

In the opposite limit, $x\gg1$, the exponential is negligible and

$$p_{\rm peak}\simeq\frac{k_BT\,N}{S\,d}.$$

Release and pumping then balance, and the height measures the rate $N/d$. Doubling the duration at fixed $N$ halves the height.

**Q:** Real surfaces do not release gas at a constant rate. Might a different shape undo your conclusion?

**A:** Shape changes the height, but stretching any given shape still lowers it. Let

$$R(t)=\frac Nd\,f\!\left(\frac td\right),\qquad f\ge0,\qquad \int_0^1f(u)\,du=1,$$

with $f$ finite, so that the release is not instantaneous. Put $s=ud$ and $t=yd$ in (4). Then $ds=d\,du$ cancels the $1/d$ in $R$:

$$p(yd)=\frac{k_BT\,N}{V}\int_0^{y}f(u)\,e^{-(d/\tau)(y-u)}\,du,$$

where $f=0$ for $u>1$. At fixed $y$, every molecule released before $y$ has a weight that falls as $d$ grows. Now compare a short duration $d_1$ with a longer one $d_2$. Let the longer pulse peak at $y^*$. At the same $y^*$ the shorter pulse is already higher, and its own peak is at least that high. So the peak strictly falls on stretching. Since the exponential never exceeds 1, the peak also cannot exceed $k_BT\,N/V$.

**Q:** Put numbers to it, for a process I would recognize.

**A:** Take Al$_2$O$_3$ deposition from trimethylaluminium and water, and consider the methane from the trimethylaluminium half-cycle. The reactor is a hot-walled cylinder of radius 6.0 cm and height 9.0 cm, so $V=1.018$ L and the inner surface is 565.5 cm². All of that surface is taken as coated. The gas is at 473 K, the nitrogen carrier is at 0.30 Torr, and $S=1.00$ L/s. Hence $\tau=1.018$ s.

For the film I use rough typical values: growth of 0.10 nm per cycle and a density of 3.0 g/cm³. The molar mass is 101.96 g/mol with two aluminium atoms per formula unit, so the film holds

$$\frac{2(3.0)N_A}{101.96}=3.544\times10^{22}\ \text{Al atoms per cm}^3 .$$

Each trimethylaluminium molecule brings three methyl groups, which eventually leave as methane. I assign half of them, 1.5 per aluminium atom, to this half-cycle. With 0.10 nm $=1.0\times10^{-8}$ cm,

$$N=1.5\,(3.544\times10^{22})(1.0\times10^{-8})(565.5)=3.006\times10^{17}.$$

The inputs are rough; the extra digits serve only to keep the arithmetic traceable. The expected area follows from (3). Here $k_BT=6.53\times10^{-21}$ J and $S=1.00\times10^{-3}$ m³/s, so

$$\int p\,dt=\frac{(6.53\times10^{-21})(3.006\times10^{17})}{1.00\times10^{-3}}=1.96\ \text{Pa s}=14.7\ \text{mTorr s}.$$

Equation (1) was integrated numerically for three durations with $N$, $V$, $S$ and $T$ held fixed:

- $d=0.1$ s: area 14.72 mTorr s, peak 13.78 mTorr.
- $d=1.0$ s: area 14.72 mTorr s, peak 9.21 mTorr.
- $d=4.0$ s: area 14.72 mTorr s, peak 3.61 mTorr.

The first and last heights differ by a factor of 3.82. A height calibration made with the 0.1 s pulse would assign the 4 s pulse only $1/3.82=26\%$ of its molecules.

Both limits are visible. The instantaneous-release height $k_BT\,N/V$ is 14.465 mTorr, and the 0.1 s pulse falls 5% below it, as $d/(2\tau)=0.049$ predicts. The slow limit for 4 s is 3.68 mTorr, and the actual peak is 2% lower because $e^{-4.0/1.018}=0.020$.

**Q:** And the irregular shapes?

**A:** One test used $f(u)\propto u(1-u)^2[1+0.8\sin(9u)]$, with the angle in radians. For durations of 0.1, 0.5, 1, 2 and 4 s, the peaks were 13.63, 11.03, 9.03, 7.56 and 5.73 mTorr. They fall at every step, while the area gives the same $N$ each time. At 4 s this shape peaks at 5.73 mTorr and the constant release at 3.61 mTorr. So even $N$ and $d$ together do not fix the height.

**Q:** In production I cannot wait for the pressure to return to zero. What if the next pulse starts early?

**A:** Then use (2), not (3). If recording starts at $p=0$ and stops at $t_1$, the area misses

$$N_{\rm missed}=\frac{V\,p(t_1)}{k_BT}.$$

These molecules are still in the chamber. For the 1 s release cut off at 2 s, the pressure is still 3.449 mTorr. Dividing by $k_BT\,N/V=14.465$ mTorr gives a missing fraction of 23.8%. Adding the storage term restores the count, at the price of needing $V$.

To manage without the correction, one must wait. At the end of the 1 s release, the fraction still in the gas is $9.211/14.465=0.637$, and it then decays as $e^{-(t-d)/\tau}$. It reaches 1% after $\tau\ln(63.7)=4.2$ s more.

**Q:** My gauge is slow. Doesn't that spoil the area as well?

**A:** It need not. Suppose the reading $q$ follows the pressure with a lag $\tau_g$ and reads correctly in steady state:

$$\tau_g\frac{dq}{dt}=p-q .$$

Integrate over a window in which $q$ starts and ends at zero. The left side vanishes, so $\int q\,dt=\int p\,dt$. The height does suffer, because $q$ is a weighted average of earlier pressures. For $\tau_g=0.2$ s and the 0.1 s release, the recorded peak is 29.6% below the true peak, while the area still returns $N$. This argument needs a linear gauge, and the window must include the gauge's own tail.

**Q:** You have leaned heavily on a constant pumping speed. The pulse itself raises the pressure, and my pump line responds to that.

**A:** If $S$ varies, it must stay inside the integral:

$$N=\frac1{k_BT}\int S(t)\,p(t)\,dt .$$

To size the effect, let the speed be proportional to total pressure, $S=S_0P/P_0$, as for a viscous pump line with a much lower pressure at its far end. Here $P_0=0.30$ Torr and $S_0=1.00$ L/s, and the carrier feed is held constant. At the chamber end the mean free path is about 0.27 mm, or 0.011 of an assumed 25 mm line diameter, so the flow there is close to viscous. It becomes less so as the pressure falls along the line. A line of this diameter would also have to be roughly 10 m long at the chamber temperature, and longer if it is cooler, to limit the speed to 1 L/s. In a shorter line the pump or a valve sets the speed, and the dependence on pressure can be different. I use the proportional law only to size the effect.

The 0.1 s pulse reaches 4.6% of the carrier pressure. Using the fixed value $S_0$ then gives an $N$ that is 1.50% below the true one. If an equal number of unreacted precursor molecules enters during the same 0.1 s, the shortfall grows to 2.95%. It keeps growing with the dose: ten unreacted precursor molecules per methane molecule raise the pressure by about 140 mTorr and give a shortfall of about 14%. The sign follows from the balance. Added gas lifts $P$ above $P_0$, and $P$ relaxes back without crossing it. So $S\ge S_0$ throughout, and $S_0\int p\,dt$ undercounts.

**Q:** And "well mixed"? Gas released at the far wall takes time to reach the pump.

**A:** Divide the chamber into a far zone, where the release occurs, and a pumped zone. Suppose first that the carrier enters the pumped zone, so that no steady flow sweeps the far zone. Let the zones exchange gas through a conductance $C$, with volumes $V_1$, $V_2$ and by-product pressures $p_1$, $p_2$:

$$V_1\dot p_1=k_BT\,R-C(p_1-p_2),$$

$$V_2\dot p_2=C(p_1-p_2)-S\,p_2 .$$

Integrate both over a complete pulse, so that the left sides vanish. The first gives $C\int(p_1-p_2)\,dt=k_BT\,N$. Inserting this in the second gives $S\int p_2\,dt=k_BT\,N$. A gauge in the pumped zone therefore still counts correctly. For the far zone, add the two integrals:

$$\int p_1\,dt=k_BT\,N\left(\frac1S+\frac1C\right).$$

A gauge there overcounts by the factor $1+S/C$.

The carrier inlet matters. If the carrier instead enters the far zone and flows through to the pump, it carries an extra $S\,p_1$ out of the first zone and into the second. The integrated balances then give $(C+S)\int(p_1-p_2)\,dt=0$, so both gauges count correctly when all the release is in the far zone. If only a fraction $\phi$ is released there and the rest in the pumped zone, the first balance becomes $(C+S)\int p_1\,dt-C\int p_2\,dt=\phi\,k_BT\,N$, while $S\int p_2\,dt=k_BT\,N$ still holds. The far gauge then undercounts by the fraction $(1-\phi)S/(C+S)$, because molecules released near the pump must move against the flow to reach it.

For a rough value of $C$ in the unswept case, I let diffusion alone do the mixing. A hard-sphere estimate with a molecular diameter of 0.37 nm gives $D=1108$ cm²/s for methane in nitrogen, with digits kept only for the arithmetic. The slowest diffusion pattern in this closed cylinder runs from side to side and decays in $t_m=r^2/(1.841^2D)=9.6$ ms, where $r$ is the radius. Between two closed zones of volume $V/2$, the pressure difference decays at the rate $C(2/V+2/V)=4C/V$. Equating this to $1/t_m$ gives $C=V/(4t_m)=26.5$ L/s. The far gauge then overcounts by about 4%. The figure depends on the geometry. For release at one end of the cylinder and removal over the whole opposite end, a steady diffusion profile gives an excess of $SL/(DA)=7\%$, with length $L=9.0$ cm and cross-section $A=113$ cm². If the gas must instead diffuse to a 25 mm port in that end, with the carrier joining only at the port, the constriction raises the excess to about 20%.

**Q:** So how close is this example to a real reactor, and what would you trust?

**A:** The temperature, carrier pressure, growth and density are of the usual order for this process in a small flow reactor. The pumping speed is low, and reactors with faster purging have a shorter $\tau$. The 1.5 methane per aluminium is a rough split, which depends on how many hydroxyl groups the surface carries. The pulses here are calculated, not measured.

Constant speed and perfect mixing both fail somewhat in a real chamber. In the estimates above, the varying speed moves $N$ downward by 1.5 to 3% for a small precursor excess and by more than 10% for a large one. A gauge in a zone the carrier does not sweep moves it upward by 4 to 7%, or by about 20% with a narrow pump port, and a far gauge in a swept zone can read a few percent low. None of these figures is a bound. Ordinary reading errors add a few percent. An unsubtracted offset of 0.05 mTorr over 10 s adds 0.5 mTorr s, or 3.4% of the area. Taking $T$ 10 K too high at fixed $S$ lowers $N$ by 2.1%.

A mass spectrometer brings a further error, which I have not sized. Precursor fragments can add to the methane signal. A blank pulse onto an already saturated surface helps to estimate that part. The subtraction is approximate, since a reacting pulse leaves less precursor in the gas. The signal must also be calibrated as a methane partial pressure.

**Q:** Suppose I have done all that. What does the area tell me about the film?

**A:** It gives the methane released by all the surfaces together. Here $3.006\times10^{17}$ molecules over 565.5 cm² is $5.316\times10^{14}$ per cm². Dividing by 1.5 methane per aluminium and by $3.544\times10^{22}$ aluminium atoms per cm³ returns 0.10 nm per cycle. That recovers the value put in, so it shows that the conversion is consistent; it does not independently confirm the growth.

For a real pulse, this last step needs the coated area, the methane yield per aluminium and the aluminium density of the film. An error in any of them passes straight into the growth. The molecule count needs none of them.

**Q:** Is the height then worth recording at all?

**A:** Yes, for comparing durations under stated conditions. Take two pulses with equal areas and the same release shape, recorded at the same $V$, $S$ and $T$ with a fast gauge. The lower one then had the longer release. If the shape may have changed, the heights alone do not settle which release was longer, as the two different peaks at $d=4$ s show. The remaining figures are in the numerical output.

## Values computed for the example and the checks

```
INPUTS
Chamber radius, height: 6.0, 9.0 cm
Chamber volume V: 1.018 L
Pumping speed S: 1.00 L/s
Residence time tau: 1.018 s
Gas temperature: 473 K
Carrier pressure: 0.30 Torr
Coated area: 565.5 cm2
Growth per cycle (rough): 0.10 nm
Film density (rough): 3.0 g/cm3
Molar mass of Al2O3: 101.96 g/mol
Methane per Al (rough): 1.5
Al atoms in film: 3.544e+22 per cm3
Methane released N: 3.006e+17 molecules
Methane per area: 5.316e+14 per cm2
SAME N, DIFFERENT DURATION
d = 0.1 s: area 14.724 mTorr s, peak 13.778 mTorr
d = 1.0 s: area 14.724 mTorr s, peak 9.211 mTorr
d = 4.0 s: area 14.724 mTorr s, peak 3.609 mTorr
Instant-release peak kT N/V: 14.465 mTorr
Slow limit kT N/(S d), d = 4 s: 3.681 mTorr
Peak ratio, 0.1 s to 4 s: 3.818
N from area, d = 1 s: 3.006e+17 molecules
Growth from area, d = 1 s: 0.100 nm
Irregular shape peaks, d = 0.1, 0.5, 1, 2, 4 s (mTorr):
  13.626, 11.032, 9.028, 7.559, 5.731
PARTICLE SIMULATION, d = 1 s
Particles: 20000; time step: 5 ms
Mean stay / tau: 0.9878
Peak fraction in gas: 0.6371
Peak fraction from balance: 0.6368
NEGLECTED EFFECTS AND READING ERRORS
Pressure at 2 s, d = 1 s: 3.449 mTorr
N missed if cut at 2 s: 23.8 %
Gauge lag: 0.2 s; peak change, d = 0.1 s: -29.6 %
Peak/carrier pressure, d = 0.1 s: 4.6 %
N error, S rises with pressure: -1.50 %
  same with unreacted precursor: -2.95 %
Molecular diameter (rough): 0.37 nm
Diffusion coefficient: 1108 cm2/s
Mixing time: 9.6 ms
Exchange conductance C: 26.5 L/s
N error, gauge in far zone: 3.77 %
Mean free path: 0.27 mm
Mean free path / 25 mm pump line: 0.011
N error, 0.05 mTorr offset for 10 s: 3.4 %
N error, T taken 10 K too high: -2.1 %
```
